Deal-Grove oxide growth through a furnace ramp and the average-temperature error

A silicon wafer sits in steam while the furnace climbs from 900 to 1100 °C in 40 minutes. The oxide grows throughout, and the two rate constants of the growth law rise about threefold and eighteenfold on the way. A tempting shortcut is to evaluate them at the mean temperature, 1000 °C, and use the isothermal formula. This note gives a scheme that integrates the ramp properly and derives the error of the shortcut. That error depends on whether the furnace was heating or cooling.

**1. The rate law when temperature changes**

Let x be the oxide thickness, C* the oxidant concentration dissolved at the outer surface, C_i that at the silicon interface, D the diffusivity, κ the interface reaction coefficient and N the number of oxidant molecules built into unit volume of oxide. If the concentration profile adjusts quickly compared with the growth, the same flux crosses the oxide and is consumed at the interface:

D(C* − C_i)/x = κC_i = N dx/dt.

The first equality gives C_i = C*/(1 + κx/D). Put this into the second and define

L = κC*/N, B = 2DC*/N, A = B/L = 2D/κ.

Then κ/D = 2L/B, and

dx/dt = L/(1 + 2Lx/B) = 1/(1/L + 2x/B) = B/(2x + A). (1)

The two terms 1/L and 2x/B are resistances in series, reaction and diffusion. Transport through the gas has been left out; its effect is sized in section 7. The constants are taken as Arrhenius functions, B ∝ exp(−E_B/k_BT) and L ∝ exp(−E_L/k_BT), and T(t) is prescribed and uniform over the wafer. A separate fast initial regime, as in dry oxidation, is not included.

At constant T, (2x + A)dx = B dt integrates from x₀ to

x² + Ax = x₀² + Ax₀ + Bt. (2)

In a ramp A depends on time, and the product rule gives

d(x² + Ax)/dt = (2x + A)dx/dt + x dA/dt = B + x dA/dt.

Replacing Bt by ∫B dt in (2), with A at its final value A_f, is therefore wrong. Integrating the last line and using A_f − A(0) = ∫(dA/dt)dt for the x₀ terms gives the correct balance

x² + A_f x − x₀² − A_f x₀ = ∫B dt + ∫(x − x₀)(dA/dt)dt.

The false formula drops the last integral. If E_L > E_B, A falls on heating, the dropped term is negative, and the thickness comes out too large. In the example below it gives 377 nm instead of 307 nm.

Two limits do integrate directly. If 2x ≪ A throughout, dx/dt = L and x = x₀ + ∫L dt. If 2x ≫ A throughout, d(x²)/dt = B and x² = x₀² + ∫B dt. In both, the order in which the temperatures are visited does not matter. Between them it does, unless E_L = E_B.

**2. The scheme**

Divide the run into steps of length h. In each step hold T at its value at the middle of the step and solve that isothermal problem without further approximation. With Δ the growth in the step, (2) becomes

(x + Δ)² + A(x + Δ) = x² + Ax + Bh,
Δ² + yΔ − Bh = 0, y = 2x + A.

The positive root is [−y + √(y² + 4Bh)]/2. This subtracts two nearly equal numbers when the step is short. Multiplying and dividing by y + √(y² + 4Bh) removes the subtraction:

Δ = 2Bh/[y + √(y² + 4Bh)]. (3)

Pseudocode:

function march(n):
  h = t_f/n; x = x0
  for i = 0 ... n−1:
    T = temperature((i + 1/2)h)
    B = B(T); A = B/L(T); y = 2x + A
    x = x + 2Bh/(y + sqrt(y² + 4Bh))
  return x

function thickness(n):
  return (4 march(2n) − march(n))/3

*Order.* Write the rate as R(x,T). Within a step that starts at t, with midpoint temperature T_s, the neglected part of the rate is (∂R/∂T)(dT/dt)(t' − t − h/2) plus terms of second order in h. The factor t' − t − h/2 integrates to zero over the step, and what multiplies it varies by O(h), so the error of one step is O(h³). Over t_f/h steps it adds up to O(h²).

The expansion contains even powers only, for smooth T(t). Regard the numerical step as the flow, over time h, of a modified rate R + hg₁ + h²g₂ + … . Stepping back with −h from the end point meets the same midpoint temperature and undoes (2), so it returns to the start. The backward step is the flow over −h of R − hg₁ + h²g₂ − … . It can invert the forward step only if the two rates agree, so g₁ and all other odd terms vanish. Hence

march(n) = x + c/n² + d/n⁴ + … .

In (4 march(2n) − march(n))/3 the c terms cancel, since 4c/(4n²) = c/n², and the leading error is −d/(4n⁴).

*Stability.* Completing the square in (2), with x₁ = x + Δ, gives (x₁ + A/2)² = (x + A/2)² + Bh. Differentiation at fixed A and B yields

dx₁/dx = (2x + A)/(2x₁ + A).

This lies between 0 and 1 for every h > 0. A thickness error made earlier shrinks in each later step, and Δ is positive whatever the step length. Step length is thus set by accuracy alone.

*Cost.* A step takes two exponentials and one square root. The extrapolated result uses 3n steps, and no iteration or storage is needed.

**3. Worked ramp**

The parameters are rough typical values for atmospheric steam on (100) silicon: E_B = 0.8 eV, E_L = 2.0 eV and, at 1000 °C, B = 5000 nm²/min and L = 12.5 nm/min, so A = 400 nm. The initial oxide is 10 nm. Between 900 and 1100 °C, B rises from 2686 to 8503 nm²/min and L from 2.64 to 47.2 nm/min, so A falls from 1016 to 180 nm.

For a linear ramp the midpoint temperature of the whole run is its mean temperature. The scheme with one step is therefore the same thing as the average-temperature shortcut. Its arithmetic is

y = 2·10 + 400 = 420 nm,
4Bh = 4·5000·40 = 800 000 nm²,
√(420² + 800 000) = 988.1 nm,
Δ = 400 000/(420 + 988.1) = 284.1 nm,

so x = 294.1 nm. More steps on the heating ramp give:

n = 1: error −12.72 nm
n = 2: error −2.90 nm
n = 4: error −0.705 nm
n = 8: error −0.175 nm
n = 16: error −0.044 nm

The errors are relative to an independent high-order Runge-Kutta solution, 306.78 nm. Halving the step from 40 to 80 steps divides the error by 4.00. The extrapolated error falls by 16.0 when 20/40 steps are replaced by 40/80. For this ramp the plain error is close to −11.2/n² nm, so about 11 steps bring it to 0.1 nm. Extrapolating from 4 and 8 steps gives (4·306.6067 − 306.0771)/3 = 306.783 nm, within about 0.001 nm.

**4. The averaging error as a shift in time**

Let T_m be the mean temperature, θ = T − T_m, and X(t) the isothermal solution at T_m. The error of the shortcut is e = X(t_f) − x(t_f), so negative e means that the shortcut predicts too little oxide. Since X increases steadily, the true thickness can be written as

x(t) = X(t + σ(t)), σ(0) = 0. (4)

Here σ is the extra isothermal time at T_m that would produce the true thickness. Differentiate (4), using dX/dt = R(X,T_m):

R(x,T_m)(1 + dσ/dt) = R(x,T),
dσ/dt = R(x,T)/R(x,T_m) − 1. (5)

Expand the ratio as 1 + aθ + bθ²/2 + …, where a = (∂R/∂T)/R and b = (∂²R/∂T²)/R, taken at T_m. Both depend on thickness, hence on t + σ, and a(t + σ) = a(t) + a'(t)σ + … . Sorting (5) by powers of θ gives

dσ₁/dt = aθ, dσ₂/dt = bθ²/2 + a'θσ₁. (6)

To find a and b, write R = 1/S with S = 1/L + 2x/B, and let

α_L = E_L/(k_BT_m²), α_B = E_B/(k_BT_m²), w = 2X/(2X + A).

The diffusion resistance is the fraction w of S, the reaction resistance the fraction 1 − w. Each resistance p varies as exp(E/k_BT), so dp/dT = −αp and d²p/dT² = (α² + 2α/T_m)p at T_m. Then

a = −S_T/S = (1 − w)α_L + wα_B,
b = 2(S_T/S)² − S_TT/S
 = 2a² − (1 − w)α_L² − wα_B² − 2a/T_m.

Subscripts T denote temperature derivatives at fixed x.

**5. The first-order term and the direction of the ramp**

Take a linear ramp, θ = β(t − t_f/2), with β = ΔT/t_f positive on heating. Its time integral is zero. If a were constant, σ₁(t_f) would vanish, but a changes as the oxide thickens. With y = 2X + A we have w = 1 − A/y, and so a = α_B + (α_L − α_B)A/y. The constant part drops out:

σ₁(t_f) = (α_L − α_B)Aβ ∫(t − t_f/2)dt/y.

From (2), y² = y₀² + 4Bt, so dt/y = dy/(2B) and

t − t_f/2 = (y² − y₀²)/(4B) − (y_f² − y₀²)/(8B) = (2y² − y₀² − y_f²)/(8B).

The integral over y from y₀ to y_f is

∫(t − t_f/2)dy
= [2(y_f³ − y₀³)/3 − (y₀² + y_f²)(y_f − y₀)]/(8B)
= (y_f − y₀)[2y_f² + 2y_fy₀ + 2y₀² − 3y₀² − 3y_f²]/(24B)
= −(y_f − y₀)³/(24B).

With Δx = X(t_f) − x₀, y_f − y₀ = 2Δx and the result is −Δx³/(3B). Multiplying by (α_L − α_B)Aβ/(2B),

σ₁(t_f) = −(α_L − α_B)AβΔx³/(6B²). (7)

A small time shift changes the thickness by σR, and at the end R = B/(2x_f + A) with x_f = X(t_f). The first-order thickness change is

δ₁ = −(α_L − α_B)AβΔx³/[6B(2x_f + A)]. (8)

For E_L > E_B it is negative on heating and positive on cooling. The growth rate responds most strongly to temperature while the oxide is thin and the reaction limits it. A cooling ramp puts its hot part there; a heating ramp puts its hot part where the weaker activation of diffusion governs.

If E_L = E_B, A is constant, dA/dt = 0, and x² + Ax depends on ∫B dt alone. A ramp and its mirror image then give equal thickness at any span. This was tested with both energies at 1.4 eV. With the two energies of the example exchanged, the heating ramp gave the thicker oxide, as the sign of (8) suggests.

The size of (8) has a bound. Since Bt_f = Δx(Δx + 2x₀ + A),

|δ₁|/Δx = |α_L − α_B||ΔT|/6 · AΔx/[(Δx + 2x₀ + A)(2Δx + 2x₀ + A)].

Initial oxide enlarges the denominator, so the maximum is at x₀ = 0. With u = Δx/A the last factor becomes

u/[(1 + u)(1 + 2u)] = 1/(3 + 1/u + 2u).

The sum 1/u + 2u is smallest at u = 1/√2, where it equals 2√2. Therefore

|δ₁|/Δx ≤ (3 − 2√2)/6 · |α_L − α_B||ΔT| ≈ 0.0286|α_L − α_B||ΔT|. (9)

A scan of run times, using the difference between 10 K cooling and heating ramps, gave a largest coefficient of 0.0286. In the example α_L = 0.01432 and α_B = 0.00573 per K, so (9) allows 4.9 % of Δx at 200 K. Equation (7) gives

σ₁ = −0.00859·400·5·284.1³/(6·5000²) ≈ −2.63 min,

and with R = 5000/988.1 = 5.06 nm/min, δ₁ ≈ −13.3 nm, or 4.7 % of Δx.

**6. The second-order term and accidental cancellation**

The term σ₂ keeps its sign when the ramp is reversed. In the reaction-limited case w = 0, a = α_L is constant, a' = 0 and b = α_L² − 2α_L/T_m. Since ∫θ²dt = ΔT²t_f/12,

σ₂/t_f = (ΔT²/24)α_L²(1 − 2k_BT_m/E_L). (10)

This is the curvature of the Arrhenius function: the mean of the rate exceeds the rate at the mean temperature as long as E_L > 2k_BT throughout the ramp. In the diffusion-limited case the same formula holds with α_B and E_B. For x₀ = 0 thickness then follows the square root of time, so its relative change is half of (10). For the example's energies and 200 K, these second-order estimates give thickness changes of about 30 % and 2 % for x₀ = 0 (averaging L directly over the ramp gives 32 % for the first), so a thin oxide suffers far more from averaging than a thick one.

Between the limits, σ₂ follows from integrating the two equations (6) along X(t). In the example σ₂ = 5.22 min. The two terms together compare with the full solution as follows:

heating: σ = 2.59 min, full 2.55 min
cooling: σ = 7.84 min, full 7.23 min

The closeness on heating is partly luck. Half the difference of the full shifts is −2.34 min, against σ₁ = −2.63; half their sum is 4.89 min, against σ₂ = 5.22. The two discrepancies, +0.29 and −0.33 min, nearly cancel on heating and add on cooling. The expansion is being used beyond its safe range, since α_L|ΔT|/2 = 1.4 is not small. At 15 and 30 K the discrepancies were tested to grow by factors of 7.98 and 15.96 on doubling the span, as the next odd and even powers, 2³ and 2⁴, require.

In thickness the full results are:

heating: x = 306.8 nm, e = −12.7 nm (−4.1 % of x)
cooling: x = 329.4 nm, e = −35.3 nm (−10.7 % of x)

The isothermal temperatures that would reproduce them in 40 min lie 5.9 K and 16.5 K above the mean. No single substitute temperature serves both directions.

Keep the duration and mean temperature fixed and reduce the span:

25 K: e = +1.2 nm heating, −2.1 nm cooling
50 K: e = +1.7 nm heating, −4.9 nm cooling
100 K: e = −0.04 nm heating, −12.8 nm cooling

At small span the term linear in ΔT dominates, and the shortcut overestimates growth on heating. At large span curvature dominates and it underestimates. The error passes through zero at 99.4 K. Setting |σ₁| = σ₂ predicts 200·2.63/5.22 ≈ 101 K. This zero belongs to one duration and one set of constants; the cooling ramp of the same span is in error by about 13 nm.

Averaging the constants instead of the temperature does not cure the problem. Time-averaged B and L give 328.3 nm for both directions. This is close to the cooling result but 21 nm too thick for heating. Any recipe that ignores the order of temperatures must miss at least one of the two by 11 nm, half their separation.

**7. What the model leaves out**

Spanning 200 K entirely in steam is a demanding case: a process that grows most of its oxide on a temperature plateau has a smaller ramp contribution. The constants here are rough, and their uncertainty can shift the thickness by an amount comparable with the averaging error. On the heating ramp, 10 % more L adds 9.1 nm and 5 % more steam pressure adds 9.9 nm, with B and L both proportional to pressure. Raising E_L by 0.1 eV with L fixed at 1000 °C adds 0.6 nm on this heating ramp. That small figure is not general: on cooling the same change adds about 2 nm, and raising E_B by 0.1 eV with B fixed at 1000 °C adds nearly 4 nm on heating. These figures keep a single activation energy for each constant from 900 to 1100 °C, which measured steam data need not follow; where they do not, use fitted B(T) and L(T) in the scheme.

The assumption of a known, uniform temperature also needs care. An offset of 5 K throughout adds 9.6 nm, about three quarters of the size of the averaging error on heating. A lone wafer exchanging heat by radiation, with rough silicon properties, lags by about 0.25 K at the cold end, where radiative exchange is weakest, and by less as it heats. A constant lag of 0.25 K would cost 0.5 nm, so the actual loss is smaller. Stacked wafers shield one another and can lag more. A lag that stays constant through the ramp costs about 1.9 nm per K; one that shrinks as the wafer heats costs less per kelvin of its initial value.

The quasi-steady assumption is much safer. With a rough ratio C*/N = 6.8·10⁻⁴, a transient diffusion calculation with a moving interface and stored oxidant lowers the heating result by 0.03 nm. Doubling its mesh from 10 to 20 intervals moves the result by 2·10⁻⁵ nm. For a rough gas-film coefficient of 1 cm/s, the gas resistance is less than 0.1 % of the reaction resistance at the hot end.

**8. Failure modes in use**

*Kinks in the schedule.* The even-power expansion assumes smooth T(t). Where a ramp meets a plateau, or where a logged temperature is interpolated linearly, put a step boundary at the kink and extrapolate with every segment subdivided in the same proportion.

*Steps too coarse.* Stability does not guarantee accuracy. The temperature change per step should be well below 1/α_L, here 70 K. Runs with n, 2n and 4n steps show whether the error is falling fourfold: the difference march(4n) − march(2n) should then be about a quarter of march(2n) − march(n).

*Oxidant switched off.* B and L are both proportional to C*, so A does not depend on pressure. Computing A = B/L after both have been set to zero gives 0/0. Compute A at a reference pressure and scale B alone; (3) then gives zero growth. Put a step boundary at the moment of switching, because a step that straddles it spoils the second-order convergence and the extrapolation.

*Dry oxidation of thin films.* The fast initial growth needs its own rate term. Equation (3) no longer solves the frozen problem, and the error formulas above do not carry over.

The numerical output below lists the values used here.

Numbers as computed

```
mean temperature 1273.15 K; ramp span 200 K; time 40 min
ramp rate 5.0 K/min; initial oxide 10 nm
E_B = 0.8 eV, E_L = 2.0 eV
T 1173.15 K: B 2686 nm2/min, L 2.64 nm/min, A 1016.2 nm
T 1273.15 K: B 5000 nm2/min, L 12.50 nm/min, A 400.0 nm
T 1373.15 K: B 8503 nm2/min, L 47.15 nm/min, A 180.4 nm
alpha_L 0.01432 1/K, alpha_B 0.00573 1/K
thickness, mean-temperature constants: 294.06 nm
up ramp: true thickness 306.78 nm = 0.3068 um
  averaging error -12.72 nm = -4.15 %
  error from two-term time shift -12.94 nm
  effective temperature minus mean 5.92 K
down ramp: true thickness 329.37 nm = 0.3294 um
  averaging error -35.31 nm = -10.72 %
  error from two-term time shift -38.20 nm
  effective temperature minus mean 16.45 K
time shifts for up ramp: s1 -2.626 min, s2 5.216 min
exact time shift: up 2.546, down 7.227 min
first-order thickness term, up ramp -13.29 nm
up ramp, 1 steps: x 294.0648 nm, error -12.7172 nm
up ramp, 2 steps: x 303.8778 nm, error -2.9042 nm
up ramp, 4 steps: x 306.0771 nm, error -0.7049 nm
up ramp, 8 steps: x 306.6067 nm, error -0.1753 nm
up ramp, 16 steps: x 306.7382 nm, error -0.0438 nm
up ramp, 32 steps: x 306.7711 nm, error -0.0109 nm
error ratio on halving step: plain 4.000, extrapolated 16.01
extrapolated 20/40 steps: error 2.0e-06 nm
span 25 K in 40 min: averaging error up 1.25 nm, down -2.07 nm
span 50 K in 40 min: averaging error up 1.66 nm, down -4.91 nm
span 100 K in 40 min: averaging error up -0.04 nm, down -12.76 nm
span 200 K in 40 min: averaging error up -12.72 nm, down -35.31 nm
up-ramp span with zero averaging error 99.4 K
remainder ratios on doubling span: odd 7.98, even 15.96
direction-term bound: formula 0.02860, scan 0.02858 (no unit)
thickness at bound: formula 282.8 nm, scan 289.9 nm
thickness with time-averaged B and L 328.27 nm
false quadratic with final A, up ramp 376.69 nm
dissolved/incorporated oxidant ratio 6.82e-04 (no unit)
oxidant storage changes up-ramp x by -0.0325 nm
  mesh shift, 10 to 20 intervals 1.8e-05 nm
reaction/gas-film coefficient ratio at hot end 6.5e-04 (no unit)
lone-wafer radiative lag 0.25 K, thickness change -0.47 nm
5 K hotter throughout: +9.63 nm
5 % more steam pressure: +9.90 nm
10 % larger L: +9.10 nm
E_L larger by 0.1 eV, L at mean T kept: +0.58 nm
```
